# Slow Traps Can Hide Behind a Near-Ideal Subthreshold Swing

Take a transistor whose channel is a single layer of semiconductor, and bias it so far below threshold that the mobile charge is negligible in the electrostatics. Let the gate insulator hold electron traps close to the channel, and consider two extreme cases with the same number of traps.

Let $\phi=(E_F-E_C)/q$ be the Fermi level in the channel measured from the conduction-band edge, in volts, and let $\Delta\phi$ be its rise from the start of a gate sweep. The traps have a uniform density $D$ per area and energy. If they stay in equilibrium, raising the Fermi level by $q\Delta\phi$ fills $Dq\Delta\phi$ of them per area. Their charge has magnitude $q^2D\,\Delta\phi$, and with gate capacitance $C$ per area it must be balanced by an extra gate voltage $a\,\Delta\phi$, where

$$a=\frac{q^2D}{C}.$$

If the traps follow instantly, the gate must therefore move by $V=(1+a)\Delta\phi$. If they are frozen, $V=\Delta\phi$. The current grows as $e^{q\phi/kT}$, so the swing, the gate voltage per decade of current, is

$$S=\frac{kT}{q}\ln 10\;\frac{dV}{d\phi}=\frac{kT}{q}\ln 10\times\begin{cases}1+a & \text{instant traps}\\ 1 & \text{frozen traps.}\end{cases}$$

The frozen traps leave the swing at its thermal value, whatever their density. Yet if the device is then held on for long enough, they fill, and the threshold moves by $a\,\Delta\phi$.

## The belief and its appeal

The belief is that a swing close to $(kT/q)\ln 10$ certifies a gate stack free of traps. It rests on a sound calculation. Inverting the instant-trap result gives

$$D=\frac{C}{q^2}\left(\frac{S}{S_f}-1\right),$$

with $S_f$ the swing without trap response. For traps that follow the sweep this is correct, and a near-ideal swing does limit their density near the energies at which the swing is read. The error lies in extending the limit to traps that had no time to respond. To see how much can hide, we need the swing for traps of any speed.

## What the swing measures

Assume a long n-channel with constant mobility and small drain bias, so that the current is proportional to the electron sheet density $n$. Assume one gate, and acceptor-like traps (neutral when empty, negative when filled) that exchange electrons with the channel alone. Let $v$ be the gate voltage that balances the charge trapped since the start of the sweep. Measuring the gate voltage $V$ from its starting value, where the density is $n_s$, we have

$$V=\Delta\phi+\frac{q(n-n_s)}{C}+v. \tag{1}$$

Define the threshold as the gate voltage at a fixed reference density. Two sweeps read there have the same $n$, hence the same $\phi$, so by (1) the threshold shift between them equals the change in $v$.

Now sweep at the rate $r=dV/dt$, positive upward and negative downward. Writing $n'=dn/d\phi$ and differentiating (1),

$$r=\dot\phi\left(1+\frac{q n'}{C}\right)+\dot v
\quad\Rightarrow\quad
\dot\phi=\frac{r-\dot v}{1+qn'/C}.$$

The swing is $S=dV/d\log_{10}n$. Since $d\ln n/dt=(n'/n)\dot\phi$,

$$S=\ln10\,\frac{r}{(n'/n)\dot\phi}
=\underbrace{\ln10\,\frac{n}{n'}\left(1+\frac{qn'}{C}\right)}_{S_f}\;\frac{1}{1-\dot v/r}. \tag{2}$$

The factor $S_f$ is the swing with the traps frozen. Below threshold $n/n'=kT/q$, so it is the thermal value with a small correction for the channel's quantum capacitance $qn'$.

No assumption about trap kinetics entered (2). The swing compares the rate of threshold drift, $\dot v$, with the rate of the sweep. The threshold shift is the time integral of $\dot v$. A small rate can integrate to a large shift when the bias lasts much longer than the sweep.

## Traps with one time constant

Let a trap level capture at rate $c$ when empty and emit at rate $e$ when full. Its occupation $f$ obeys $\dot f=c(1-f)-ef$. Detailed balance fixes $e/c$ so that $c/(c+e)$ is the Fermi occupation $f_{eq}$. With $1/\tau=c+e$ this becomes $\dot f=(f_{eq}-f)/\tau$. Take $\tau$ to be the same for all levels and independent of bias, an assumption relaxed below. Summing over levels that extend several $kT$ beyond the range of the Fermi level gives

$$\tau\dot v=a\,\Delta\phi-v. \tag{3}$$

Start in equilibrium at $t=0$ and sweep upward, so that $V=rt$. While the mobile charge is negligible, $\Delta\phi=rt-v$, and (3) becomes

$$\tau\dot v=a\,rt-(1+a)v.$$

Differentiate once more:

$$\tau\ddot v+(1+a)\dot v=a\,r.$$

Since $v(0)=0$, the previous equation gives $\dot v(0)=0$. The solution is

$$\frac{\dot v}{r}=\frac{a}{1+a}\left[1-e^{-(1+a)t/\tau}\right], \tag{4}$$

to be inserted in (2). For $t\gg\tau$, $1-\dot v/r=1/(1+a)$ and $S\simeq S_f(1+a)$, the instant limit. Because (4) neglects the mobile charge, this is slightly high: keeping it, (1) with $v=a\,\Delta\phi$ gives $S=\ln10\,(n/n')(1+a+qn'/C)$, which in the example below is 89.7 rather than 89.8 mV/decade. For $(1+a)t\ll\tau$, expanding the exponential gives $\dot v/r\simeq at/\tau$ and

$$S\simeq S_f\left(1+\frac{at}{\tau}\right).$$

A slow trap class thus enters the swing with its density multiplied by $t/\tau$, where $t$ is the time from the start of the sweep to the point of reading.

For numbers, take a monolayer MoS$_2$ channel on 10 nm of HfO$_2$, with rough typical parameters: relative permittivity 18, electron mass $0.5\,m_0$, and a spin and valley degeneracy of 4. Then $C=18\,\varepsilon_0/(10\ \text{nm})=1.594\ \mu\text{F/cm}^2$. Choose $D=5\times10^{12}\ \text{eV}^{-1}\text{cm}^{-2}$, which gives $q^2D=0.801\ \mu\text{F/cm}^2$ and $a=0.801/1.594=0.503$. The sweep starts at $\phi=-0.45$ V and runs at 1 V/s at 300 K. The swing is read at $n=10^9\ \text{cm}^{-2}$.

There the thermal value is 59.53 mV/decade, and the quantum capacitance is 0.0039 of $C$, so $S_f=59.53\times1.0039=59.76$ mV/decade. A simulation that follows the occupation of individual trap levels, and solves (1) by Newton's method at each gate step, gives for the same $D$:

| $\tau$ (s) | $S$ (mV/decade) |
|---|---|
| $10^{-4}$ | 89.7 |
| 0.1 | 89.1 |
| 1 | 66.0 |
| 10 | 60.4 |
| 1000 | 59.8 |

Only the time constant changes down the table. For $\tau=10$ s the reading point is reached after about 0.21 s. Equation (4) gives $\dot v/r=0.334\,(1-e^{-0.0316})=0.0104$, hence $S=59.76/0.9896=60.4$ mV/decade, as simulated.

## A broad spread of slow traps

A single time constant is a special choice. Let the same density be spread uniformly in $\ln\tau$ from $\tau_1=10$ s to $\tau_2=10^8$ s, so that $L=\ln(\tau_2/\tau_1)=16.12$. During a sweep with $t\ll\tau_1$ every class is nearly unfilled and $\Delta\phi\simeq rt$. Equation (3) then gives $\dot v\simeq a\,rt/\tau$ for each class, weighted by its share $d\ln\tau/L$. Adding the classes,

$$\frac{S}{S_f}-1\simeq a\,t\left\langle\frac1\tau\right\rangle,
\qquad
\left\langle\frac1\tau\right\rangle=\frac1L\int_{\tau_1}^{\tau_2}\frac{d\tau}{\tau^2}
=\frac1L\left(\frac1{\tau_1}-\frac1{\tau_2}\right). \tag{5}$$

Here $\langle1/\tau\rangle=1/(161\ \text{s})$ and $t=0.210$ s, so the relative excess is $0.5026\times0.2100/161.2=6.5\times10^{-4}$. The simulated swing is 59.80 mV/decade. Most of its small distance from 59.53 comes from the channel's quantum capacitance; the traps add about 0.04 mV/decade.

Putting the trap part into the extraction formula returns an apparent density of $6.5\times10^{9}\ \text{eV}^{-1}\text{cm}^{-2}$. The density in the model is 770 times larger. By (5) this ratio is about $L\tau_1/t$: it is set by the speed of the sweep and the spread of times, not by the trap density.

Now hold the gate 1.2 V above its starting value. In this on state the simulation gives $\phi\simeq0$ and $n=7.45\times10^{12}\ \text{cm}^{-2}$, so $\Delta\phi=0.45$ V. The quantum capacitance is now large. With the computed density of states, $4.18\times10^{14}\ \text{eV}^{-1}\text{cm}^{-2}$, half of which counts at $\phi=0$, it is about $33\ \mu\text{F/cm}^2$, or 21 times $C$. At fixed $V$, equation (1) then makes $\phi$ fall by only about $v/22$ as the traps fill. Treat $\Delta\phi$ as constant, and neglect the little charge trapped during the sweep. Each class obeys (3) with the solution $a\,\Delta\phi\,(1-e^{-t/\tau})$, where $t$ now counts from the start of the hold. Averaging with the substitution $u=t/\tau$, for which $d\ln\tau=-du/u$,

$$v(t)=a\,\Delta\phi\left\{1-\frac1L\left[E_1\!\left(\frac t{\tau_2}\right)-E_1\!\left(\frac t{\tau_1}\right)\right]\right\},
\qquad E_1(x)=\int_x^\infty\frac{e^{-u}}u\,du. \tag{6}$$

For $\tau_1\ll t\ll\tau_2$ the second $E_1$ vanishes and the first is $-\gamma-\ln(t/\tau_2)$, with $\gamma=0.577$. Since $L+\ln(t/\tau_2)=\ln(t/\tau_1)$,

$$v(t)\simeq\frac{a\,\Delta\phi}{L}\left[\ln\frac t{\tau_1}+\gamma\right]. \tag{7}$$

The prefactor is $0.503\times0.45\ \text{V}/16.12=14.0$ mV, so the threshold drifts by $14.0\ln10=32$ mV per decade of time. At $t=10^5$ s, about a day, (7) gives $14.0\,(9.21+0.577)=137$ mV.

In the simulation the hold is followed by a downward sweep at 1 V/s, and the threshold is compared with that of the first upward sweep:

| Hold (s) | Shift, simulated (mV) | Shift, eq. (6) (mV) | Swing after hold (mV/decade) |
|---|---|---|---|
| $10^3$ | 72 | 73 | 59.80 |
| $10^5$ | 135 | 137 | 59.80 |
| $10^7$ | 196 | 200 | 59.80 |

The fall of $\phi$ by $v/22$ accounts for most of the 1.0 to 2.3 % by which the formula exceeds the simulation. Halving the number of time constants and doubling the voltage and energy steps changes the $10^5$ s shift by 0.2 mV.

The swing is as good after the drift as before it. Equation (2) shows why. What counts is $\dot v$ while the swing is read. On the way down the reading point has $\Delta\phi=0.21$ V, whereas the fastest classes, which dominate $\langle1/\tau\rangle$, were filled at 0.45 V. By (3) they now empty, at about $\dot v\simeq a\,(0.21-0.45)\ \text{V}\,\langle1/\tau\rangle=-0.75$ mV/s. The sweep runs at $r=-1$ V/s, so the swing exceeds $S_f$ by only about 0.075 %. Reversing the sweep immediately, without a hold, does not expose these traps clearly either: the two branches differ by 2.3 mV at the reading point.

## Where the hiding fails

The swing is insensitive only while $|\dot v|\ll|r|$. Slowing the sweep breaks this condition. With the same traps, an upward sweep at $10^{-3}$ V/s gives 66.7 mV/decade, and one at $10^{-5}$ V/s gives 75.5. Even the slower of these, which takes hours to reach the reading point, stays below the 89.7 mV/decade of traps that all follow. Unless something else in the device responds slowly, such as mobile ions, a change of swing with sweep rate is thus evidence for slow traps, but its absence over a narrow range of rates does not exclude slower ones.

Heating also brings the device closer to breaking the condition, by speeding up the traps. For an assumed activation energy of 0.6 eV, going from 300 K to 358 K shortens every time constant by a factor of 43. The trap contribution to the swing rises from 0.065 % to 1.8 %, still easy to miss: 72.6 mV/decade against a thermal value of 71.0, part of the difference again being quantum capacitance. The shift after $10^3$ s rises from 72 to 114 mV.

The sign in (2) has a further consequence. On a return sweep $r<0$, but traps may still be filling, so that $\dot v>0$ and the swing falls below $S_f$. With all traps at $\tau=10$ s, a prompt return gives 59.35 mV/decade, slightly under the thermal value of 59.53. The charge trapped during the measurement produces this; the electrons in the channel still follow the thermal distribution.

## The model beside a real device

The oxide and channel parameters are in the range of MoS$_2$ transistors with HfO$_2$ gates. The trap density and the spread of times are choices, meant to represent a stack with many slow oxide traps. A threshold drift roughly logarithmic in time is familiar from bias-stress measurements, but the 32 mV per decade belongs to this model and scales with $D$. Real devices may also have fast traps and contact barriers, either of which can raise the swing; both are absent here.

Real traps also break the assumption of a bias-independent $\tau$. If capture is instead made proportional to $n$, with its rate matched in the on state and emission fixed by detailed balance, traps with levels well below the conduction-band edge are slower still below threshold. The swing becomes 59.76 mV/decade, equal to $S_f$ at this precision, and the $10^5$ s shift is 134 mV instead of 135. This change of kinetics hides the traps better and hardly alters the drift.

Traps also lie at some depth. At 1 nm into the oxide, their charge acts on the threshold with weight 0.9. The on-state field of 0.75 MV/cm, well below a rough breakdown field of 4 MV/cm, lowers their levels by 0.075 eV, so the range of energies filled grows by a factor $0.525/0.45=1.17$. With the field held constant, the product would raise the shift by about 5 %. The actual increase is smaller, because the trapped electrons replace mobile ones and so weaken the field at the channel. In a gate area of 50 nm by 50 nm, the $10^5$ s shift corresponds to some 34 electrons at 4 mV each, so the drift would come in random steps instead of a smooth curve.

A low gate current gives no better assurance. Filling the traps over the first $10^3$ s takes on average $C\times72\ \text{mV}/10^3\ \text{s}=1.1\times10^{-10}\ \text{A/cm}^2$, or about $10^{-18}$ A for a gate of 1 µm$^2$. This current flows from the channel into the traps. At fixed gate voltage the trapped electrons mostly replace mobile ones: by (1) the charge on the gate grows only by $C$ times the fall of $\phi$, about $Cv/22$, so for traps at the channel plane the gate current is about 22 times smaller, $5\times10^{-12}\ \text{A/cm}^2$. For traps 1 nm deep, part of whose charge is balanced directly on the gate, it is only about 7 times smaller. Direct tunnelling may lie below or above these currents, because it depends steeply on poorly known parameters: a WKB estimate with a 1.5 eV barrier and an attempt rate of 1 eV$/h$ gives about $3\times10^{-13}\ \text{A/cm}^2$ for a tunnelling mass of $0.2\,m_0$, but $2\times10^{-10}\ \text{A/cm}^2$ for $0.15\,m_0$. These values take the oxide field as the 0.75 MV/cm of the mobile electrons alone. Traps already filled at the start of the sweep add to it unless fixed charge compensates them: a band of the same density reaching 0.45 eV below the starting Fermi level raises the field to 0.98 MV/cm and the two currents to about $4\times10^{-12}$ and $2\times10^{-9}\ \text{A/cm}^2$. Leakage through chains of traps is not modelled and may be larger.

What a near-ideal swing does establish can be stated with its conditions. On an upward sweep from equilibrium, a relative excess below 1 % limits the traps that follow the sweep, near the energies where it is read, to $0.01\,C/q^2\simeq10^{11}\ \text{eV}^{-1}\text{cm}^{-2}$ for this oxide. For traps with a bias-independent $\tau\gg t$, and a density uniform over the energies the Fermi level has passed since the start of the sweep, the limit is weaker by the factor $\tau/t$. If capture slows as $n$ falls, it is far weaker than the on-state $\tau$ suggests: for $\tau=10$ s in the on state and capture proportional to $n$, the excess in the example drops from 1.1 % to below 0.01 %. Testing such traps takes a hold in the on state, followed by a reading of the threshold. A hold comparable with $\tau$ fills a large part of them; a shorter one fills a fraction of roughly the hold time divided by $\tau$, which may still give a measurable shift.
